# Why current crowding raises the normalized resistance noise of a network

A transistor channel carries a steady current while traps in the nearby oxide capture and release electrons. Each capture slightly changes the resistance of a small patch of channel. If the channel is narrowed somewhere, current crowds through the narrow part, and the relative noise of the whole resistance rises, even though every patch fluctuates by the same relative amount as before. One might expect the busy patches to count for more, the idle ones for less, and the two changes to cancel. They do not, and a small circuit shows why.

## A bottleneck made of equal resistors

Put one resistor $r$ in series with a bank of $M$ resistors $r$ in parallel. The total current $I$ passes through the first resistor, and each member of the bank carries $I/M$. There are $N=M+1$ elements, and the resistance is

$$R=r+\frac rM=r\,\frac{M+1}{M}.$$

Let $p_k=i_k^2r_k/(I^2R)$ be the fraction of the total power dissipated in element $k$, which carries current $i_k$. For the bottleneck and for one member of the bank,

$$p_1=\frac{I^2r}{I^2R}=\frac{M}{M+1},\qquad p_b=\frac{(I/M)^2r}{I^2R}=\frac1{M(M+1)}.$$

They add up correctly: $p_1+Mp_b=(M+1)/(M+1)=1$.

Now let each resistance fluctuate. The relative changes $\delta r_k/r_k$ are small, have zero mean and equal variance $s$, and are uncorrelated. "Identical relative fluctuations" thus means identical statistics, not resistors that move together. The next section shows that element $k$ changes the total by $\delta R/R=p_k\,\delta r_k/r_k$. Independent contributions add in variance, so

$$\frac{\mathrm{var}(R)}{R^2}=s\,(p_1^2+Mp_b^2)
=s\,\frac{M^2+1/M}{(M+1)^2}=s\,\frac{M^3+1}{M(M+1)^2}.$$

Since $M^3+1=(M+1)(M^2-M+1)$, this is $s(M^2-M+1)/[M(M+1)]$. If all $N$ elements carried equal currents, each $p_k$ would be $1/N$ and the result would be $N\,s/N^2=s/N$. The ratio of the two is the crowding factor

$$F=N\sum_kp_k^2=\frac{M^2-M+1}{M}=1+\frac{(M-1)^2}{M}.$$

For $M=1$ the circuit is a plain chain and $F=1$. For $M=2$ the power fractions are $2/3,1/6,1/6$, the sum of squares is $1/2$ instead of $1/3$, and $F=3/2$. For large $M$, $\sum p_k^2$ tends to 1: the circuit has many resistors but the noise of one.

The cancellation fails because the power fractions add to one, while the noise adds their squares. Move a small share $\epsilon$ of power from an element with fraction $b$ to one with a larger fraction $a$. The sum of squares changes by

$$(a+\epsilon)^2+(b-\epsilon)^2-a^2-b^2=2\epsilon(a-b)+2\epsilon^2>0.$$

The hot element gains more than the quiet one loses. Crowding gives up some of the averaging over independent fluctuations.

## Why the weight is the power fraction

Take any two-terminal network of linear resistors with conductances $g_k=1/r_k$. Hold the terminal voltage $V$ fixed, and let $u_k$ be the voltage across element $k$. The total power is

$$GV^2=\sum_kg_ku_k^2,\qquad G=1/R.$$

Small changes of the conductances also shift the inner potentials, so to first order

$$V^2\delta G=\sum_k\delta g_k\,u_k^2+2\sum_kg_ku_k\,\delta u_k .$$

In the last sum $g_ku_k=i_k$, and $\delta u_k$ is the difference of the potential shifts at the two ends of the element. Collecting the terms node by node gives each node's potential shift times the net current leaving that node through the elements. At an inner node this current is zero by Kirchhoff's law; at a terminal the shift is zero because $V$ is fixed. The last sum therefore vanishes. Dividing by $GV^2$,

$$\frac{\delta G}{G}=\sum_k\frac{g_ku_k^2}{GV^2}\frac{\delta g_k}{g_k}=\sum_kp_k\frac{\delta g_k}{g_k}.$$

To first order $\delta G/G=-\delta R/R$ and $\delta g_k/g_k=-\delta r_k/r_k$. The two signs cancel:

$$\frac{\delta R}{R}=\sum_kp_k\frac{\delta r_k}{r_k},\qquad \sum_kp_k=1.$$

## The bound

Square this and average. Cross terms vanish because the fluctuations are uncorrelated, which leaves, to leading order in $s$,

$$\frac{\mathrm{var}(R)}{R^2}=s\sum_{k=1}^Np_k^2 .$$

The Cauchy-Schwarz inequality states $(\sum_ka_kb_k)^2\le\sum_ka_k^2\sum_kb_k^2$, with equality only when the two vectors are proportional. Choose $a_k=p_k$ and $b_k=1$:

$$1=\Big(\sum_kp_k\cdot1\Big)^2\le N\sum_kp_k^2
\quad\Longrightarrow\quad
\frac{\mathrm{var}(R)}{R^2}\ge\frac sN .$$

Equality requires all $p_k$ to be equal. The excess is found by expanding a square:

$$\sum_k\Big(p_k-\frac1N\Big)^2=\sum_kp_k^2-\frac2N+\frac1N=\sum_kp_k^2-\frac1N .$$

The added noise is thus $s$ times the summed squared deviation of the power fractions from equality. For a spectral density at a given frequency, replace $s$ by the common spectral density of $\delta r_k/r_k$.

If all $r_k$ are equal, then $p_k=i_k^2/\sum_ji_j^2$, and equal power means equal current magnitude. In that case any crowding raises the noise above $s/N$.

## Where the statement about current needs care

With unequal resistances, the condition is equal power, not equal current. A chain with resistances 1, 2, 3, 4 carries a uniform current, yet its power fractions are 0.1, 0.2, 0.3, 0.4 and $\sum p_k^2=0.30$, above $1/4$. Conversely, a resistor 1 in series with two parallel resistors 4 has currents $I,I/2,I/2$ but equal powers, and it reaches the minimum $1/3$.

Idle elements count in $N$. A balanced bridge of five equal resistors has four working arms and an idle middle, so $\sum p_k^2=1/4$, not $1/5$. That $1/4$ is not a lower bound for five elements. Let the arms be 1 and 6.854 from the source to the left and right nodes, 6.854 and 1 from those nodes to the drain, and let the middle be 2.618. The arm currents are then in the ratio $1:0.382$, the middle carries 0.618, and all five powers are equal. This bridge reaches $1/5$ with a non-uniform current.

Positive correlation weakens the effect. If every pair of relative fluctuations has correlation $\rho$, the cross terms survive:

$$\frac{\mathrm{var}(R)}{R^2}=s\Big[\sum_kp_k^2+\rho\sum_{k\ne l}p_kp_l\Big]
=s\Big[(1-\rho)\sum_kp_k^2+\rho\Big],$$

because $\sum_{k\ne l}p_kp_l=1-\sum_kp_k^2$. At $\rho=1$ all resistances scale together and crowding has no influence.

Finally, a larger piece of material averages over more independent fluctuations. If element $k$ has volume $v_k$ and variance $A/v_k$, with $A$ a constant, choose the vectors $p_k/\sqrt{v_k}$ and $\sqrt{v_k}$. Cauchy-Schwarz gives

$$1\le\Big(\sum_k\frac{p_k^2}{v_k}\Big)\Big(\sum_kv_k\Big),\qquad
\frac{\mathrm{var}(R)}{R^2}\ge\frac{A}{\sum_kv_k},$$

with equality at uniform power density. For the chain above, volumes proportional to the resistances restore equality. The comparison is then at fixed conducting volume.

## A notched MoS₂ channel

Consider a monolayer channel 800 nm long and 400 nm wide. Two rectangular notches, 80 nm long, cut in from its sides and leave a central opening. The sheet is divided into square cells of side $a=10$ nm. Each cell is represented by four edge resistors that share one fluctuating conductivity. The derivation above still holds, since the power in a cell is proportional to that one factor; $p_k$ is now the cell's share of the power. Solving Kirchhoff's equations numerically, with the two channel ends held at fixed potentials, gives:

| Opening (nm) | Cells $N$ | $R$ (squares) | $F$ |
|---:|---:|---:|---:|
| 400 | 3200 | 2.00 | 1.00 |
| 240 | 3072 | 2.28 | 1.28 |
| 160 | 3008 | 2.66 | 2.01 |
| 80 | 2944 | 3.56 | 5.6 |

Here $F$ compares each channel with a uniform one of the same conducting area. Relative to the original channel, the 80 nm case also loses area, and its noise power is larger by $5.605\times3200/2944=6.1$.

The throat of that channel has 64 cells, 2.2 % of the area, but takes 28.8 % of the power. If this power were spread evenly over the throat, it would contribute $2944\times0.288^2/64=3.8$ to $F$. With 10 nm cells the computed contribution is 71 % of 5.6, or 4.0. The remaining 1.6 comes from outside the throat. Evenly spread power there would give $2944\times0.712^2/2880=0.5$, so the current is crowded outside the throat as well. The exact split depends on the cell size and on how finely the field is resolved, because the strongest crowding lies at the corners, where the throat meets the wide parts. With the field solved on a much finer mesh and its power summed over the same 10 nm cells, $F$ is 5.62, and the throat takes 28.3 % of the power and 68 % of $F$, so the split becomes 3.8 and 1.8.

The sharp corners make $F$, and more weakly $R$, depend on cell size. Near a corner with an interior angle of 270° the potential varies as $r^{2/3}$, with $r$ the distance from the corner, so the current density varies as $r^{-1/3}$ and the squared power density as $r^{-4/3}$. Its area integral converges, but the part within a distance $a$ scales as $a^{2/3}$. Cells of 20, 10, 5 and 2.5 nm give 5.39, 5.61, 5.74 and 5.83. Extrapolating the last two values with this power law suggests about 6.0 for ideally sharp corners. With 1.25 nm cells the three notched channels have $R=2.29$, 2.67 and 3.59 squares and $F=1.31$, 2.075 and 5.9, so the resistances in the table are low by up to 1 %.

## From cells to single traps

Take a carrier density $n=5\times10^{12}$ cm⁻², a mobility of 30 cm²/Vs and a temperature of 300 K. The sheet resistance is $1/(en\mu)=41.6$ kΩ per square, with $e$ the elementary charge and $\mu$ the mobility, and the notched channel has 148 kΩ. Its conducting area $A_c=Na^2=0.294$ µm² holds $nA_c=14720$ carriers.

Let each captured electron remove one carrier from its cell. The cell's conductivity falls by the fraction $1/(na^2)$, here 20 %, so to first order in this change the resistance rises by

$$\frac{\delta R}{R}=\frac{p_k}{na^2}=\frac{Np_k}{nA_c}.$$

In a uniform channel of the same area this step is $1/14720=0.0068$ %. In the throat it averages 0.090 %, and in the hottest cell it is 0.15 %. The last value belongs to cells of 10 nm: at an ideally sharp corner the power density has no upper limit, so smaller cells would give a larger step in this linear model. A finely resolved field, summed over the same 10 nm cells, gives 0.089 % and 0.14 %. The full 20 % drop of a cell's conductivity, not linearized, gives a step about 12 % above the linear one at the centre of the throat and about 15 % above it in the hottest cell.

Suppose that active traps, filled half the time and independent of each other, are placed at random with density $n_t=2\times10^{10}$ cm⁻². A trap's occupancy has variance $\tfrac12\cdot\tfrac12=\tfrac14$, and a cell holds on average $n_ta^2$ traps. Averaged over trap positions, $s=n_ta^2/[4(na^2)^2]=n_t/(4n^2a^2)$, and with $\sum p_k^2=F/N$,

$$\frac{\mathrm{var}(R)}{R^2}=\frac{n_tF}{4n^2A_c}.$$

The rms fluctuation is 0.026 % for uniform flow and $\sqrt{5.605}$ times that, 0.062 %, for the notched channel.

An individual device need not follow this average. The throat contains 1.28 active traps on average, so by Poisson statistics a fraction $e^{-1.28}=0.28$ of devices has none there. If $m_k$ is the number of traps in cell $k$, the noise power is proportional to $\sum m_kp_k^2$. Its mean is $n_ta^2\sum p_k^2$ and its variance $n_ta^2\sum p_k^4$, which gives a relative spread of

$$\frac{\sqrt{\sum_kp_k^4/(n_ta^2)}}{\sum_kp_k^2}=0.74 .$$

This value holds for cells of 10 nm; a finely resolved field summed over the same cells gives 0.71. Unlike $F$, the spread has no limit for ideally sharp corners: the fourth power of the power density varies as $r^{-8/3}$ there, and its area integral diverges, so smaller cells give a larger spread. In a real device, the rounding of the corners and the finite size of the region affected by a trap keep it finite.

Among 4000 randomly drawn trap arrangements, about 12 % of the notched devices were quieter than the average uniform one (11 % with a finely resolved field). The bound is not violated: in a single device the traps are unevenly placed, and the cells no longer have equal variances.

## Against a real device

The density, mobility and trap density are rough values assumed for a monolayer MoS₂ transistor. A tenfold increase of the active trap density would raise the rms noise by $\sqrt{10}$, leave $F$ unchanged and reduce the device spread by $\sqrt{10}$. Real contacts break the assumption that all resistance lies in the channel. Two contacts of 2 kΩ µm each, a rough value, add 10 kΩ at this width. If they are noiseless, they multiply the normalized noise power by $(148/158)^2=0.88$, against 0.80 for the straight channel, so the ratio between the two devices grows from 6.1 to 6.7. If they are noisy, an rms fluctuation of about 0.9 % in their total resistance would match the notched channel's contribution.

The linear response to one trap is also approximate. If the missing electron is taken from a disc of radius 4 nm, the local density falls by about 40 %, and in a uniform sheet the step exceeds the linear one by the factor $1/(1-0.40/2)=1.25$ that holds for a circular inclusion in two dimensions. Away from the edges, where the field is nearly uniform across the disc, this factor is common to both geometries and largely cancels from their ratio; near edges and corners it need not.

A captured electron also scatters the remaining carriers and so changes the mobility nearby; the model leaves this out, and its size is not estimated here. Several other conditions of the model are met. With a 10 nm SiO₂ gate oxide, the carrier density corresponds to an oxide field of 2.3 MV/cm, below a breakdown field of roughly 10 MV/cm. A 50 mV bias changes the density along the channel by about 2 %. The field in the hottest 10 nm cell is 0.0023 MV/cm, far below the 0.1 MV/cm at which this mobility would give a saturated velocity of $3\times10^6$ cm/s. The mean free path is of order 1 nm, well below the 80 nm opening, so the flow through the opening is not ballistic. It is also shorter than the thermal electron wavelength of about 6 nm (for a mass of about $0.5\,m_e$) and the 4.5 nm mean spacing of the carriers. A local conductivity on the scale of a 10 nm cell with five carriers, or of a 4 nm disc, is therefore an assumption of the model, and single-trap steps on that scale are rough estimates.
